# A Larger Supercell Does Not Cure a Wrong Host Lattice Constant: test program

```python
"""
Result under test: a defect energy computed in a host of wrong lattice constant,
a = a0*(1+e), keeps the shift  -P:strain  however large the supercell is.
  P      elastic dipole tensor, minus the strain derivative of (E_defect - E_bulk)
  strain homogeneous strain of the host relative to its own equilibrium
  alpha  strain derivative of the trace of P (second-order response)
  K, V   bulk modulus and supercell volume
Model: substitutional Ge in Si, Stillinger-Weber potential; energies eV, lengths A.
P comes from the virial of relaxed cells; shifts come from total energies.
"""
import itertools
import numpy as np
from scipy.optimize import minimize, brentq
from scipy.constants import physical_constants, e as charge

K_B = physical_constants["Boltzmann constant in eV/K"][0]
HARTREE = physical_constants["Hartree energy in eV"][0]
GPA = charge * 1e30 / 1e9            # one eV/A^3 in GPa

# Stillinger-Weber parameters; index 0 = Si, 1 = Ge
A_SW, B_SW, CUT, GAMMA = 7.049556277, 0.6022245584, 1.8, 1.2
EPS = np.array([2.1683, 1.93])
SIG = np.array([2.0951, 2.181])
LAM = np.array([21.0, 31.0])


def pair_shape(x):
    """Reduced pair energy and its derivative, for x below the cutoff."""
    tail = np.exp(1.0 / (x - CUT))
    well = B_SW * x**-4 - 1.0
    value = A_SW * well * tail
    slope = A_SW * tail * (-4 * B_SW * x**-5 - well / (x - CUT)**2)
    return value, slope


x_min = brentq(lambda x: pair_shape(x)[1], 1.05, 1.2, xtol=1e-14)
a0 = 4 / np.sqrt(3) * x_min * SIG[0]
mu_si, mu_ge = 2 * EPS * pair_shape(x_min)[0]   # two bonds per atom

FCC = np.array([[0, 0, 0], [2, 2, 0], [2, 0, 2], [0, 2, 2]])
STEPS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
EYE = np.eye(3)


class Cell:
    """Diamond supercell of n^3 cubic cells; the first n_ge atoms are Ge."""

    def __init__(self, n, n_ge=0):
        sites = np.array([4 * np.array(c) + f + s
                          for c in itertools.product(range(n), repeat=3)
                          for f in FCC for s in (0, 1)])
        self.size = len(sites)
        index = -np.ones((4 * n,) * 3, dtype=int)
        index[tuple(sites.T)] = np.arange(self.size)
        sign = np.where(np.arange(self.size) % 2 == 0, 1, -1)
        steps = sign[:, None, None] * STEPS[None]
        near = (sites[:, None, :] + steps) % (4 * n)
        self.nb = index[near[..., 0], near[..., 1], near[..., 2]]
        assert self.nb.min() >= 0
        self.bonds = steps * a0 / 4
        self.volume = (n * a0)**3
        kind = np.zeros(self.size, dtype=int)
        kind[:n_ge] = 1
        self.kind = kind
        other = kind[self.nb]
        own = kind[:, None]
        self.eps = np.sqrt(EPS[own] * EPS[other])
        self.sig = 0.5 * (SIG[own] + SIG[other])
        strength = LAM * EPS
        self.root = (strength[own] * strength[other])**0.25

    def vectors(self, u, strain):
        return self.bonds @ (EYE + strain).T + u[self.nb] - u[:, None, :]

    def evaluate(self, u, strain):
        """Energy minus size*mu_si, gradient in u, derivative in strain."""
        vec = self.vectors(u, strain)
        r = np.sqrt((vec**2).sum(-1))
        unit = vec / r[..., None]
        x = r / self.sig
        f, df = pair_shape(x)
        g = self.root * np.exp(GAMMA / (x - CUT))
        dg = -GAMMA / (x - CUT)**2 * g / self.sig
        cosine = unit @ unit.transpose(0, 2, 1)
        w = (cosine + 1 / 3) * (1 - np.eye(4))
        angular = ((w**2) @ g[..., None])[..., 0]
        per_atom = 0.5 * (self.eps * f).sum(1) + 0.5 * (g * angular).sum(1)
        energy = (per_atom - mu_si).sum()
        radial = 0.5 * self.eps * df / self.sig + dg * angular
        turn = 2 * w * g[:, :, None] * g[:, None, :]
        along = (turn * cosine).sum(-1)
        push = radial[..., None] * unit
        push += (turn @ unit - along[..., None] * unit) / r[..., None]
        grad = -push.sum(1)
        for b in range(4):
            grad += push[self.nb[:, b], b]
        virial = np.einsum("iak,ial->kl", push, self.bonds)
        return energy, grad, virial

    def relax(self, strain):
        def target(flat):
            en, gr, _ = self.evaluate(flat.reshape(-1, 3), strain)
            return en, gr.ravel()
        res = minimize(target, np.zeros(3 * self.size), jac=True,
                       method="L-BFGS-B",
                       options=dict(maxiter=3000, maxfun=6000, maxcor=20,
                                    ftol=0.0, gtol=1e-6))
        u = res.x.reshape(-1, 3)
        en, gr, vir = self.evaluate(u, strain)
        assert np.abs(gr).max() < 2e-5, "relaxation not converged"
        return en, vir, u


unit_cell = Cell(1)


def excess(cell, n, strain):
    """Defect minus bulk at equal strain: energy and dipole tensor."""
    en, vir, u = cell.relax(strain)
    en_b, vir_b, _ = unit_cell.relax(strain)
    return en - n**3 * en_b, -(vir - n**3 * vir_b), u


e_host = -0.007                       # rough lattice mismatch of the example
strain_host = e_host * EYE
to_solution = mu_si - mu_ge
sizes = [2, 3, 4, 5, 6]
cells = {n: Cell(n, 1) for n in sizes}
E0, E1, P0, P1 = {}, {}, {}, {}
for n in sizes:
    en, dip, _ = excess(cells[n], n, 0 * EYE)
    E0[n], P0[n] = en + to_solution, np.trace(dip)
    en, dip, u_last = excess(cells[n], n, strain_host)
    E1[n], P1[n] = en + to_solution, np.trace(dip)
shift = {n: E1[n] - E0[n] for n in sizes}

# Interactions beyond the four bonds must be negligible in the compressed cell
big = cells[6]
vec = big.vectors(u_last, strain_host)
omitted = 0.0
for a, b in itertools.combinations(range(4), 2):
    dist = np.linalg.norm(vec[:, a] - vec[:, b], axis=1)
    sig = 0.5 * (SIG[big.kind[big.nb[:, a]]] + SIG[big.kind[big.nb[:, b]]])
    gap = CUT - dist / sig
    inside = gap > 0
    if inside.any():
        omitted += np.exp(-1.0 / gap[inside]).sum()
assert omitted < 1e-9

# Image error follows 1/V; the strain shift does not fade
ratio = (E0[4] - E0[5]) / (E0[5] - E0[6])
ratio_volume = (4**-3 - 5**-3) / (5**-3 - 6**-3)
assert abs(ratio / ratio_volume - 1) < 0.15


def infinite(data):
    return (6**3 * data[6] - 5**3 * data[5]) / (6**3 - 5**3)


E0_inf, E1_inf = infinite(E0), infinite(E1)
shift_inf = E1_inf - E0_inf
image_error = E0[6] - E0_inf
assert abs(shift[6] / shift[2] - 1) < 0.10
assert abs(image_error) < 0.1 * abs(shift[6])

# First and second order from the virial dipole, against energy differences
h = 1e-3
up, down = (excess(cells[4], 4, s * h * EYE) for s in (1, -1))
alpha = (np.trace(up[1]) - np.trace(down[1])) / (2 * h)
assert abs((up[0] - down[0]) / 2 / (-P0[4] * h) - 1) < 2e-3
first = -P0[6] * e_host
second = -0.5 * alpha * e_host**2
assert abs((first + second) / shift_inf - 1) < 0.02

# Path integral of P reproduces the shift at a single finite size
P_mid = np.trace(excess(cells[3], 3, 0.5 * strain_host)[1])
path = -e_host * (P0[3] + 4 * P_mid + P1[3]) / 6
assert abs(path / shift[3] - 1) < 1e-3

# Cure by the mean dipole
repaired = E1[6] + 0.5 * (P0[6] + P1[6]) * e_host
assert abs(repaired - E0[6]) < 0.01 * abs(shift[6])

# Bulk modulus, and the zero-pressure cell with its relaxation volume
e_plus, e_minus = (unit_cell.relax(s * h * EYE)[0] for s in (1, -1))
bulk_mod = (e_plus + e_minus) / h**2 / (9 * unit_cell.volume)
cell3 = cells[3]
e_free = brentq(lambda s: np.trace(cell3.relax(s * EYE)[1]),
                -2e-3, 2e-3, xtol=1e-9)
dv_direct = cell3.volume * ((1 + e_free)**3 - 1)
dv_formula = P0[3] / (3 * bulk_mod)
gain_direct = cell3.relax(0 * EYE)[0] - cell3.relax(e_free * EYE)[0]
gain_formula = P0[3]**2 / (18 * bulk_mod * cell3.volume)
assert abs(dv_direct / dv_formula - 1) < 0.02
assert abs(gain_direct / gain_formula - 1) < 0.02

# Unequal references: host strain energy stays in the result and grows with V
host_minus = unit_cell.relax(strain_host)[0]
host_plus = unit_cell.relax(-strain_host)[0]
quadratic = 4.5 * bulk_mod * unit_cell.volume * e_host**2
assert abs((host_minus + host_plus) / 2 / quadratic - 1) < 0.02

# Full tensor contraction: Ge pair along [111] under traceless shear
pair = Cell(3, 2)
P_pair = excess(pair, 3, 0 * EYE)[1]
shear = 5e-4 * (np.ones((3, 3)) - EYE)
odd = (excess(pair, 3, shear)[0] - excess(pair, 3, -shear)[0]) / 2
odd_formula = -(P_pair * shear).sum()
assert abs(odd) > 1e-6
assert abs(odd / odd_formula - 1) < 0.01


# Neglected effects: classical vibrations and thermal expansion
def log_det(cell, strain):
    u = cell.relax(strain)[2]
    dim, d = 3 * cell.size, 1e-4
    hess = np.empty((dim, dim))
    for k in range(dim):
        du = np.zeros(dim)
        du[k] = d
        du = du.reshape(-1, 3)
        hess[k] = (cell.evaluate(u + du, strain)[1]
                   - cell.evaluate(u - du, strain)[1]).ravel() / (2 * d)
    val = np.linalg.eigvalsh(0.5 * (hess + hess.T))
    val = val[np.argsort(np.abs(val))][3:]     # drop rigid translations
    assert val.min() > 0, "configuration is not a minimum"
    return np.log(val).sum()


T = 1000.0
bulk2 = Cell(2)
vib = 0.5 * K_B * T * (log_det(cells[2], strain_host) - log_det(cells[2], 0 * EYE)
                       - log_det(bulk2, strain_host) + log_det(bulk2, 0 * EYE))
expansion, rise = 4e-6, 700.0         # rough expansion coefficient, K above room
thermal = -P0[6] * expansion * rise

print(f"equilibrium lattice constant a0 = {a0:.4f} A")
print(f"wrong lattice constant = {a0 * (1 + e_host):.4f} A")
print(f"host strain e = {100 * e_host:.2f} %")
print(f"Si chemical potential = {mu_si:.4f} eV")
print(f"Ge chemical potential = {mu_ge:.4f} eV")
print(f"bulk modulus = {bulk_mod:.4f} eV/A^3 = {bulk_mod * GPA:.1f} GPa")
print("atoms; solution energy at a0, at wrong a; shift (eV)")
for n in sizes:
    print(f"  {8 * n**3:5d}  {E0[n]:.6f}  {E1[n]:.6f}  {shift[n]:.6f}")
print(f"  extrapolated  {E0_inf:.6f}  {E1_inf:.6f}  {shift_inf:.6f}")
print(f"image error left at 1728 atoms = {image_error:.2e} eV")
print(f"size-step ratio: found {ratio:.3f}, 1/V law {ratio_volume:.3f}")
print("atoms; trace of P at a0 (eV)")
for n in sizes:
    print(f"  {8 * n**3:5d}  {P0[n]:.4f}")
print(f"one diagonal element of P, 1728 atoms = {P0[6] / 3:.4f} eV")
print(f"same element = {P0[6] / 3 / HARTREE:.5f} hartree")
print(f"trace of P at wrong a, 1728 atoms = {P1[6]:.4f} eV")
print(f"alpha = {alpha:.2f} eV")
print(f"first-order shift -P:strain = {first:.6f} eV")
print(f"second-order term = {second:.6f} eV")
print(f"sum of both orders = {first + second:.6f} eV")
print(f"216 atoms, path integral of P = {path:.6f} eV")
print(f"repaired energy, 1728 atoms = {repaired:.6f} eV")
print(f"zero-pressure strain, 216 atoms = {e_free:.3e}")
print(f"relaxation volume, direct = {dv_direct:.4f} A^3")
print(f"relaxation volume, tr P/(3K) = {dv_formula:.4f} A^3")
print(f"cell relaxation gain, direct = {gain_direct:.3e} eV")
print(f"cell relaxation gain, formula = {gain_formula:.3e} eV")
print(f"unequal references, 64 atoms: error {8 * host_minus:.4f} eV")
print(f"unequal references, 1728 atoms: error {216 * host_minus:.4f} eV")
print(f"strained Si chemical potential: change {host_minus / 8:.5f} eV")
print(f"Ge pair: P_xx = {P_pair[0, 0]:.4f} eV, P_xy = {P_pair[0, 1]:.4f} eV")
print(f"Ge pair: each shear component = {shear[0, 1]:.1e}")
print(f"Ge pair: odd shift, energies = {odd:.4e} eV")
print(f"Ge pair: odd shift, -P:strain = {odd_formula:.4e} eV")
print(f"temperature = {T:.0f} K, kT = {K_B * T:.5f} eV")
print(f"dilute-limit occupation factor exp(-shift/kT) = {np.exp(-shift_inf / (K_B * T)):.3f}")
print(f"vibrational part of shift, 64 atoms = {vib:.5f} eV")
print(f"rough expansion {expansion:.0e} /K over {rise:.0f} K")
print(f"thermal-expansion effect above room temperature = {thermal:.5f} eV")
print("tests ok")
```

Running it gives:

```
equilibrium lattice constant a0 = 5.4309 A
wrong lattice constant = 5.3929 A
host strain e = -0.70 %
Si chemical potential = -4.3366 eV
Ge chemical potential = -3.8600 eV
bulk modulus = 0.6330 eV/A^3 = 101.4 GPa
atoms; solution energy at a0, at wrong a; shift (eV)
     64  0.027909  0.060068  0.032159
    216  0.027154  0.059317  0.032164
    512  0.027000  0.059164  0.032164
   1000  0.026950  0.059115  0.032165
   1728  0.026929  0.059094  0.032165
  extrapolated  0.026900  0.059066  0.032166
image error left at 1728 atoms = 2.88e-05 eV
size-step ratio: found 2.364, 1/V law 2.262
atoms; trace of P at a0 (eV)
     64  4.5805
    216  4.5811
    512  4.5813
   1000  4.5813
   1728  4.5814
one diagonal element of P, 1728 atoms = 1.5271 eV
same element = 0.05612 hartree
trace of P at wrong a, 1728 atoms = 4.6088 eV
alpha = -3.87 eV
first-order shift -P:strain = 0.032070 eV
second-order term = 0.000095 eV
sum of both orders = 0.032164 eV
216 atoms, path integral of P = 0.032164 eV
repaired energy, 1728 atoms = 0.026929 eV
zero-pressure strain, 216 atoms = 1.860e-04
relaxation volume, direct = 2.4136 A^3
relaxation volume, tr P/(3K) = 2.4123 A^3
cell relaxation gain, direct = 4.259e-04 eV
cell relaxation gain, formula = 4.258e-04 eV
unequal references, 64 atoms: error 0.1813 eV
unequal references, 1728 atoms: error 4.8955 eV
strained Si chemical potential: change 0.00283 eV
Ge pair: P_xx = 3.0314 eV, P_xy = 0.0129 eV
Ge pair: each shear component = 5.0e-04
Ge pair: odd shift, energies = -3.8727e-05 eV
Ge pair: odd shift, -P:strain = -3.8746e-05 eV
temperature = 1000 K, kT = 0.08617 eV
dilute-limit occupation factor exp(-shift/kT) = 0.688
vibrational part of shift, 64 atoms = 0.00080 eV
rough expansion 4e-06 /K over 700 K
thermal-expansion effect above room temperature = -0.01283 eV
tests ok
```
